**Bound charge and compensation of an inclined 180° ferroelectric wall**

The program tests $\sigma=2P\sin\theta$, where $\sigma$ is the bound charge per unit wall area, $P$ the spontaneous polarization of each domain and $\theta$ the angle between the wall plane and the polar axis. It asserts that numerical differentiation and integration of smooth wall profiles give this charge at four angles and two widths, and that a count of charged faces on a stepped lattice wall agrees within 1%. For the uncompensated wall, it solves for both polarizations using the vacuum field of all charge, and asserts agreement with the field found from continuity of the normal displacement. It also asserts that a free sheet charge $-\sigma$ removes the field in both domains. For a classical electron gas supplied by remote donors, it rebuilds the density from its own field by quadrature and asserts that the total charge balances the wall. With $P=0.26\ \mathrm{C/m^2}$ and $\theta=1^\circ$, the output shows $\sigma=0.00908\ \mathrm{C/m^2}$, equivalent to $5.66\times10^{12}$ electrons per cm². With the rough material values used, the uncompensated field is 1.71 kV/cm, and half of the compensating electrons on each side lie within 303 nm of the wall.

## Numerical check

```python
# Result under test: a 180-degree ferroelectric wall whose plane makes an angle
# theta with the polar axis z carries the bound charge sigma = 2 P sin(theta)
# per unit wall area, P being the spontaneous polarization of each domain.
# The wall is head-to-head; its normal n = (cos theta, sin theta) in the (x, z)
# plane points from the domain with +P to the domain with -P.
# Also tested: the field of the uncompensated wall in an anisotropic dielectric,
# and the spread of a classical electron gas that compensates the wall.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid

e, eps0, kB = const.e, const.epsilon_0, const.k

# Inputs in SI units; material values are rough, typical of barium titanate
P = 0.26
theta_deg = 1.0
theta = np.radians(theta_deg)
eps_a, eps_c = 3000.0, 150.0
cell = 0.40e-9
gap_eV = 3.2
coercive = 1.0e5
mass = const.m_e
T = 300.0


def wall_charge(angle):
    return 2 * P * np.sin(angle)


# Smooth walls: differentiate the polarization, integrate along the normal
def charge_from_profile(angle, width):
    def pz(x, z):
        return -P * np.tanh((x * np.cos(angle) + z * np.sin(angle)) / width)
    s = np.linspace(-20 * width, 20 * width, 4001)
    x, z = s * np.cos(angle), s * np.sin(angle)
    h = 1e-3 * width
    rho = -(pz(x, z + h) - pz(x, z - h)) / (2 * h)
    return trapezoid(rho, s)


for degrees in (0.0, 1.0, 30.0, 90.0):
    for width in (0.5e-9, 3e-9):
        numeric = charge_from_profile(np.radians(degrees), width)
        assert abs(numeric - wall_charge(np.radians(degrees))) < 1e-5 * P

# Lattice wall: count charged cell faces normal to z along a long wall.
# The whole number of steps limits the accuracy to about one step in 175.
rows = 10000
columns = np.arange(-190, 11) + 0.5
heights = np.arange(rows) + 0.5
side = columns[:, None] * np.cos(theta) + heights[None, :] * np.sin(theta)
sign = np.where(side < 0, 1, -1)
face_sum = np.sum(sign[:, :-1] - sign[:, 1:])
wall_length = rows * cell / np.cos(theta)
lattice_charge = P * cell * face_sum / wall_length
assert abs(lattice_charge / wall_charge(theta) - 1) < 0.01

sigma = wall_charge(theta)
count = sigma / e
assert f"{count * 1e-4:.1e}" == "5.7e+12"
count_shift = (wall_charge(np.radians(theta_deg + 0.1)) - sigma) / e
assert abs(count_shift / count - 0.1) < 1e-3
step_spacing = cell / np.tan(theta)

# Uncompensated wall: formula from continuity of the normal displacement
eps_n = eps_a * np.cos(theta)**2 + eps_c * np.sin(theta)**2
E0 = P * np.sin(theta) / (eps0 * eps_n)


# Independent road: all charge acts through its vacuum field, and each domain
# responds through its susceptibility tensor; solve for both polarizations
def solve_domains(free_charge):
    n = np.array([np.cos(theta), np.sin(theta)])
    chi = np.diag([eps_a - 1, eps_c - 1])
    M = chi @ np.outer(n, n) / 2
    one = np.eye(2)
    matrix = np.block([[one + M, -M], [-M, one + M]])
    axis = np.array([0.0, P])
    extra = chi @ n * free_charge / 2
    solution = np.linalg.solve(matrix, np.concatenate([axis - extra,
                                                        -axis + extra]))
    P1, P2 = solution[:2], solution[2:]
    field = ((P1 - P2) @ n + free_charge) / (2 * eps0)
    return field, P1, P2, n


field_bare, P1, P2, normal = solve_domains(0.0)
assert abs(field_bare / E0 - 1) < 1e-8
net_charge = (P1 - P2) @ normal
assert abs(net_charge * eps_n / sigma - 1) < 1e-8
turn_deg = np.degrees(np.arctan2(-P1[0], P1[1]))
assert abs(turn_deg / theta_deg - 1) < 0.01
field_compensated = solve_domains(-sigma)[0]
assert abs(field_compensated) < 1e-8 * E0

E_polar = E0 * np.sin(theta)
assert E_polar < 0.1 * coercive
E_isotropic = sigma / (2 * eps0 * eps_c)
gap_distance = gap_eV / E0

# Compensating electrons: density on each side of the wall, donors far away
b = 2 * kB * T / (e * E0)
n0 = eps0 * eps_n * E0**2 / (2 * kB * T)


def density(u):
    # u is the distance from the wall in units of b
    return n0 / (1 + u)**2


def field_from_gauss(u):
    return e * b * quad(density, u, np.inf)[0] / (eps0 * eps_n)


total_electrons = 2 * b * quad(density, 0, np.inf)[0]
assert abs(total_electrons / count - 1) < 1e-6
for u in (0.3, 1.0, 4.0):
    potential = -b * quad(field_from_gauss, 0, u)[0]
    boltzmann = n0 * np.exp(e * potential / (kB * T))
    assert abs(boltzmann / density(u) - 1) < 1e-5
half_share = quad(density, 0, 1)[0] / quad(density, 0, np.inf)[0]
assert abs(half_share - 0.5) < 1e-6

Nc = 2 * (2 * np.pi * mass * kB * T / const.h**2)**1.5
thermal_wave = const.h / np.sqrt(2 * np.pi * mass * kB * T)
assert n0 < 0.05 * Nc and thermal_wave < 0.1 * b

print("INPUTS (material values rough)")
print(f"polarization P = {P:.2f} C/m^2 = {P*100:.0f} uC/cm^2")
print(f"wall angle from polar axis = {theta_deg:.1f} degree")
print(f"sin(theta) = {np.sin(theta):.6f}")
print(f"elementary charge = {e:.6e} C")
print(f"relative permittivity across polar axis = {eps_a:.0f}")
print(f"relative permittivity along polar axis = {eps_c:.0f}")
print(f"cell size = {cell*1e9:.2f} nm")
print(f"band gap = {gap_eV:.1f} eV")
print(f"coercive field = {coercive*1e-5:.1f} kV/cm")
print(f"electron mass / free mass = {mass/const.m_e:.1f}")
print(f"temperature = {T:.0f} K")
print("MAIN RESULT")
print(f"bound charge = {sigma:.6f} C/m^2 = {sigma*100:.4f} uC/cm^2")
print(f"equivalent electrons = {count:.4e} m^-2 = {count*1e-4:.3e} cm^-2")
print(f"charge from lattice count = {lattice_charge:.5f} C/m^2")
print(f"mean step spacing along polar axis = {step_spacing*1e9:.1f} nm")
print(f"change in count for +0.1 degree = {count_shift*1e-4:.2e} cm^-2")
print(f"count for a 90 degree incline = {2*P/e*1e-4:.2e} cm^-2")
print("UNCOMPENSATED WALL")
print(f"permittivity along wall normal = {eps_n:.1f}")
print(f"field on each side = {E0*1e-5:.3f} kV/cm")
print(f"field part along polar axis = {E_polar*1e-5:.4f} kV/cm")
print(f"field if eps_c held in all directions = {E_isotropic*1e-5:.1f} kV/cm")
print(f"net charge with induced part = {net_charge:.3e} C/m^2")
print(f"turn of polarization toward wall plane = {turn_deg:.4f} degree")
print(f"distance for potential to reach gap = {gap_distance*1e6:.1f} um")
print("COMPENSATING ELECTRONS")
print(f"distance b holding half of each side = {b*1e9:.0f} nm")
print(f"share of electrons within b = {half_share:.3f}")
print(f"peak density = {n0*1e-6:.2e} cm^-3")
print(f"effective density of states = {Nc*1e-6:.2e} cm^-3")
print(f"peak density / density of states = {n0/Nc:.4f}")
print(f"thermal wavelength = {thermal_wave*1e9:.1f} nm")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (material values rough)
polarization P = 0.26 C/m^2 = 26 uC/cm^2
wall angle from polar axis = 1.0 degree
sin(theta) = 0.017452
elementary charge = 1.602177e-19 C
relative permittivity across polar axis = 3000
relative permittivity along polar axis = 150
cell size = 0.40 nm
band gap = 3.2 eV
coercive field = 1.0 kV/cm
electron mass / free mass = 1.0
temperature = 300 K
MAIN RESULT
bound charge = 0.009075 C/m^2 = 0.9075 uC/cm^2
equivalent electrons = 5.6643e+16 m^-2 = 5.664e+12 cm^-2
charge from lattice count = 0.00910 C/m^2
mean step spacing along polar axis = 22.9 nm
change in count for +0.1 degree = 5.66e+11 cm^-2
count for a 90 degree incline = 3.25e+14 cm^-2
UNCOMPENSATED WALL
permittivity along wall normal = 2999.1
field on each side = 1.709 kV/cm
field part along polar axis = 0.0298 kV/cm
field if eps_c held in all directions = 34.2 kV/cm
net charge with induced part = 3.026e-06 C/m^2
turn of polarization toward wall plane = 0.9997 degree
distance for potential to reach gap = 18.7 um
COMPENSATING ELECTRONS
distance b holding half of each side = 303 nm
share of electrons within b = 0.500
peak density = 9.36e+16 cm^-3
effective density of states = 2.51e+19 cm^-3
peak density / density of states = 0.0037
thermal wavelength = 4.3 nm
done: every assertion held
```
